# The Boundary Condition for a Dirac Atom in a Cavity

An atom is enclosed in a sphere of radius $R$ so that its radial Dirac spectrum becomes discrete. In Hartree atomic units, write an orbital as $\psi=r^{-1}(iP\,\Omega_{\kappa m},\,Q\,\Omega_{-\kappa m})$. The radial equations for energy $W$, rest energy $c^2$ included, are

$$c\left(Q'-\frac{\kappa}{r}Q\right)+(V+c^2-W)P=0,\qquad -c\left(P'+\frac{\kappa}{r}P\right)+(V-c^2-W)Q=0. \tag{1}$$

What should be required of $P$ and $Q$ at $R$? A Schrödinger function vanishes at a hard wall, which suggests setting both to zero. The parts below examine that suggestion and then derive the condition from a wall of finite height.

The numerical case is the one-electron silver ion with $Z=47$, $\kappa=-1$, $V=-Z/r$ and, unless stated otherwise, $R=0.1$ bohr. The nucleus is a fixed point; radiative corrections and recoil are left out. Energies of the ion are quoted as $\varepsilon=W-c^2$. The Dirac spectrum has no lower bound, so "lowest level" below means the lowest one with $W>-c^2$. The full numerical output follows the text.

## (a) How many conditions does the Hamiltonian need?

**Question.** Find the boundary term that obstructs the symmetry of the radial Hamiltonian $H$, and the conditions that remove it.

**Solution.** For real $u_i=(P_i,Q_i)$ and the inner product $\int_0^R(P_1P_2+Q_1Q_2)\,dr$, the derivative and $\kappa$ terms of $\langle u_1,Hu_2\rangle$ are

$$c\int_0^R\left[P_1Q_2'-Q_1P_2'-\frac{\kappa}{r}(P_1Q_2+Q_1P_2)\right]dr.$$

Those of $\langle Hu_1,u_2\rangle$ follow by exchanging 1 and 2. The $\kappa$ terms and the terms in $V\pm c^2$ are unchanged by the exchange, so they cancel in the difference:

$$\langle u_1,Hu_2\rangle-\langle Hu_1,u_2\rangle=c\int_0^R(P_1Q_2'+P_1'Q_2-Q_1P_2'-Q_1'P_2)\,dr=c\,[P_1Q_2-Q_1P_2]_0^R. \tag{2}$$

Near a point nucleus the solutions behave as $r^{\pm\gamma}$, with $\gamma=\sqrt{\kappa^2-Z^2/c^2}$. For $\gamma>1/2$ the solution $r^{-\gamma}$ is not square integrable, and the regular one gives nothing at the origin. Here $\gamma=0.939$.

At $R$ the bracket vanishes if both functions obey the same real relation $aP+bQ=0$, with $a,b$ not both zero, because $(P_1,Q_1)$ and $(P_2,Q_2)$ are then parallel. Conversely, if (2) vanishes for every $u_2$ obeying the relation, $u_1$ must obey it too. This equality of the two domains is self-adjointness. If instead $P_2(R)=Q_2(R)=0$, the bracket vanishes whatever $u_1$ does at $R$. The operator is then symmetric but not self-adjoint: it has been given one condition too many.

Each single relation gives a discrete spectrum with complete eigenfunctions. Away from the eigenvalues, the Green function is a product of the regular solution at the smaller radius and the solution obeying the outer condition at the larger. Near the origin it is bounded by a constant times $(r_</r_>)^\gamma$, so it is square integrable over the finite square, and the inverse of $H-W$ is compact.

## (b) What happens if both components vanish?

**Question.** Find all solutions of (1) with $P(R)=Q(R)=0$.

**Solution.** Solve (1) for the derivatives:

$$P'=-\frac{\kappa}{r}P-\frac{W+c^2-V}{c}Q,\qquad Q'=\frac{\kappa}{r}Q+\frac{W-c^2-V}{c}P. \tag{3}$$

Let $n=P^2+Q^2$. In $n'=2PP'+2QQ'$ the terms with $W-V$ cancel, leaving

$$n'=-\frac{2\kappa}{r}(P^2-Q^2)-4cPQ .$$

Since $|P^2-Q^2|\le n$ and $2|PQ|\le n$, we have $n'\ge-(2|\kappa|/r+2c)n$. Hence $r^{2|\kappa|}e^{2cr}n$ cannot decrease with $r$, and for $r<R$

$$n(r)\le n(R)\left(\frac{R}{r}\right)^{2|\kappa|}e^{2c(R-r)}. \tag{4}$$

If both components vanish at $R$, then $n(R)=0$ and the function is zero everywhere. No energy is an eigenvalue.

The radial Schrödinger equation is different because it is of second order. Its data at $R$ are $P$ and $P'$, and $P(R)=0$ leaves the slope free. In the Dirac system $P$ and $Q$ are themselves the complete data.

## (c) Which kind of wall confines?

**Question.** Compare a high vector wall, $V\to V+U$ outside $R$, with a scalar wall, $c^2\to M=c^2+U$.

**Solution.** Let $w=W-V$. Over a layer thin compared with $R$, treat $w$ as constant and neglect $\kappa/r$. In the vector wall (3) becomes

$$P'=-\frac{w-U+c^2}{c}Q,\qquad Q'=\frac{w-U-c^2}{c}P.$$

Differentiating the first equation and inserting the second gives

$$P''=-k^2P,\qquad k^2=\frac{(w-U)^2-c^4}{c^2}.$$

For $U>w+c^2$ the wavenumber is real and the solutions oscillate. The wall has lifted the negative-energy continuum to the electron's energy, which is Klein's paradox. Raising $U$ further does not restore confinement.

In the scalar wall

$$P'=-\frac{M+w}{c}Q,\qquad Q'=-\frac{M-w}{c}P,\qquad P''=\frac{M^2-w^2}{c^2}P. \tag{5}$$

There is a decaying solution with decay constant $\lambda=\sqrt{M^2-w^2}/c\approx M/c$. The scalar wall widens the mass gap instead of shifting it.

The equations with $\kappa/r$ and $V$ retained were integrated across 0.01 bohr of wall. For vector walls of $10c^2$ and $100c^2$, the smallest ratio of final to initial amplitude, over all starting values, is 0.971 and 0.994. For a scalar wall of $10c^2$ it is $3.0\times10^{-7}$. The estimate (5) agrees: with $w=-1131.0+18778.9+470.0=18117.9$ hartree, $w/c^2=0.965$ and $\lambda\approx137.04\sqrt{121-0.93}\approx1502$ bohr$^{-1}$, so $e^{-0.01\lambda}\approx3.0\times10^{-7}$.

## (d) What does the infinite scalar wall impose?

**Question.** Find $Q/P$ at $R$ for the decaying solution, including the first correction in $1/M$, at fixed $W$ and $R$ and with $V$ smooth outside.

**Solution.** With $\kappa/r$ restored, the outside equations are

$$P'=-\frac{\kappa}{r}P-\frac{M+w}{c}Q,\qquad Q'=\frac{\kappa}{r}Q-\frac{M-w}{c}P.$$

For $\rho=Q/P$, $\rho'=Q'/P-\rho P'/P$ gives

$$c\rho'=\frac{2c\kappa}{r}\rho-(M-w)+(M+w)\rho^2. \tag{6}$$

At leading order $c\rho'=M(\rho^2-1)$, with stationary values $\pm1$, while $P'/P=-M\rho/c$. The value $+1$ therefore belongs to decay and $-1$ to growth. A small deviation from $+1$ grows outward as $e^{2Mr/c}$, so the decaying solution must stay on the slowly varying branch near $+1$.

Put $\rho=1+a(r)/M$ in (6). The left side is of order $1/M$. On the right, $(M+w)\rho^2=M+w+2a+O(1/M)$, so the terms independent of $M$ give

$$0=\frac{2c\kappa}{r}+w+w+2a,\qquad a=-\left(w+\frac{c\kappa}{r}\right).$$

The coefficients jump at $R$ but remain finite for finite $U$, so $P$ and $Q$ are continuous there. Consequently

$$\frac{Q(R)}{P(R)}=1-\frac{C}{M}+O(M^{-2}),\qquad C=W-V(R)+\frac{c\kappa}{R}. \tag{7}$$

As $U\to\infty$,

$$\boxed{P(R)=Q(R)}$$

The sign in this cavity condition belongs to the phase convention above: redefining $Q\to-Q$ turns it into $P=-Q$.

For the ion's lowest level, $C=18117.9-1370.4=16747.5$ hartree. A wall $U=10c^2$ has $M=11c^2=206568$ hartree, and (7) gives $1-0.0811=0.9189$; integration of (6) gives 0.9219. At $U=1000c^2$ both give 0.99911.

## (e) Can the density be nonzero at an impenetrable wall?

**Question.** Find the charge outside, the current through the wall and the level shift caused by finite $U$.

**Solution.** Outside, $P\approx Q\approx P(R)e^{-M(r-R)/c}$ at leading order, so

$$\int_R^\infty(P^2+Q^2)\,dr\approx2P(R)^2\int_0^\infty e^{-2Mx/c}\,dx=\frac{cP(R)^2}{M}\to0.$$

Just inside, the density remains $2P(R)^2$. Its jump is the limit of a continuous density falling over a distance of order $c/M$. For the lowest level the inside value is 0.0356 bohr$^{-1}$.

For complex, time-dependent functions, $i\partial_tu=Hu$ gives

$$\partial_t(|P|^2+|Q|^2)=2c\,\mathrm{Im}(P^*Q'-Q^*P')=2c\,\frac{d}{dr}\mathrm{Im}(P^*Q),$$

where $\mathrm{Im}(-Q^*P')=\mathrm{Im}(P'^*Q)$ was used. The outward current is $-2c\,\mathrm{Im}(P^*Q)$. It vanishes when $P=Q$, so confinement requires zero current, not zero density.

For the level shift, differentiate (3) with respect to $W$ at fixed leading coefficient at the origin. The derivatives obey the same equations with extra terms $-Q/c$ in $\partial_WP'$ and $P/c$ in $\partial_WQ'$. In the derivative of $P\partial_WQ-Q\partial_WP$ all other terms cancel in pairs, leaving $(P^2+Q^2)/c$. Hence

$$[P\partial_WQ-Q\partial_WP]_R=\frac1c\int_0^R(P^2+Q^2)\,dr. \tag{8}$$

Dividing by $P(R)^2$ gives $d(Q/P)/dW=1/[cP(R)^2]$ for a normalized state. Matching the interior ratio $1+\Delta W/[cP(R)^2]$ to (7) yields

$$\Delta W\approx-\frac{C\,cP(R)^2}{M}. \tag{9}$$

With $P(R)^2=0.017816$ bohr$^{-1}$ and $U=1000c^2$, this is $-16747.5\times137.036\times0.017816/(1.8798\times10^7)=-0.002175$ hartree. The matched solution gives $-0.002176$. At $U=10c^2$ the values are $-0.198$ and $-0.205$ hartree: the first-order result is 3.5% too small in magnitude, relative to the matched one.

## (f) What does a basis with both ends zero calculate?

**Question.** A finite basis of functions with $P(R)=Q(R)=0$ still gives a symmetric matrix with real eigenvalues. How small can $\|(H-E)u\|/\|u\|$ be for such functions?

**Solution.** Define a continuous angle by $\tan\Theta=Q(R)/P(R)$ for the regular solution at each energy. By (8), $\Theta$ increases with energy. Let $d$ be the smallest positive number for which

$$\Theta(E+d)-\Theta(E-d)=\pi.$$

It exists because each single boundary condition has infinitely many levels, one for every advance of $\Theta$ by $\pi$.

The solutions $u_\pm$ at $E\pm d$ have the same ratio $Q/P$ at $R$. They are adjacent eigenfunctions of one self-adjoint operator $H_\theta$ defined by that ratio, with no level between them. Every regular $u$ in the domain of $H$ that vanishes in both components at $R$ also obeys this condition. Expanding $u=\sum_na_nu_n$ in normalized eigenfunctions of $H_\theta$ gives

$$\|(H-E)u\|^2=\sum_n(E_n-E)^2|a_n|^2\ge d^2\|u\|^2.$$

The bound is reached. The edge vectors of $u_+$ and $u_-$ are parallel, so some $\beta$ makes $v=u_+-\beta u_-$ vanish in both components. Then $(H-E)v=d(u_++\beta u_-)$. Since $u_+$ and $u_-$ are orthogonal, $u_+\pm\beta u_-$ have equal norms, and the minimum is exactly $d$.

At the lowest cavity level, $\varepsilon=-1131.010$ hartree, equal ratios occur at $d=171.690$ hartree. Minimizing the residual directly in bases of 12, 24 and 36 functions per component gives 171.690 each time. With $P(R)=Q(R)$ the residual is $4.9\times10^{-4}$ hartree for 12 functions and about $2\times10^{-11}$ for 24.

The energies of the overconstrained matrix can look reasonable. With 16 functions per component its lowest electron-like value is $-1130.96$ hartree, only 0.05 from the cavity level, but its residual is 1691 hartree. With 32 functions the value moves to $-1129.96$ and the residual rises to 3088. The next value moves from 268.3 to 297.2 hartree. These two sizes do not show where the numbers go as the basis grows; the bound shows that their vectors cannot approach an eigenfunction with vanishing residual.

## (g) Is $P=Q$ the only possible single condition?

**Question.** Compare it with $P=-Q$ and with $P(R)=0$ alone.

**Solution.** By (a), all three are self-adjoint. They describe different walls. For $M\to-\infty$ the relation $P'/P=-M\rho/c$ requires $\rho=-1$ for decay, so $P=-Q$ represents an infinite negative mass outside.

The difference is visible in an empty cavity, $V=0$. Let $A=Q'-\kappa Q/r$ and $B=P'+\kappa P/r$. The components of $Hu$ are $c^2P+cA$ and $-c^2Q-cB$. Squaring, adding and using $PA+QB=(PQ)'$ gives, for a normalized eigenfunction,

$$W^2=c^4+c^2\int_0^R(A^2+B^2)\,dr+2c^3P(R)Q(R). \tag{10}$$

For $P=Q$ the last term is $2c^3P(R)^2$, positive by (b). No level lies in the gap $-c^2<W<c^2$. For $P=-Q$ the term is negative and allows a gap level: with $\kappa=-1$ and $R=0.1$ bohr there is one at $W=-1424.5$ hartree, whereas $c^2=18778.9$ hartree.

Charge conjugation distinguishes $P=Q$ from $P(R)=0$. Set $\tilde P=Q$, $\tilde Q=P$, $\tilde\kappa=-\kappa$, $\tilde V=-V$ and $\tilde W=-W$. Multiplying each equation in (1) by $-1$ turns it into the other equation for the new quantities. The condition $P=Q$ is unchanged, but $P(R)=0$ becomes $\tilde Q(R)=0$. The scalar wall treats electron and positron solutions alike.

For the ion, $P(R)=0$ alone gives a lowest level of $-1128.33$ hartree, against $-1131.01$ for the scalar wall. Both are legitimate spectra of different confined systems.

## (h) What remains in the nonrelativistic and large-cavity limits?

**Question.** Recover the Schrödinger hard wall, and determine how the cavity affects the ion's 1s level as $R$ grows.

**Solution.** The second equation in (1) gives $Q=-c(P'+\kappa P/r)/(W+c^2-V)$. For $|\varepsilon-V|\ll c^2$ the denominator is approximately $2c^2$, and $P(R)=Q(R)$ becomes

$$P(R)\left(1+\frac{\kappa}{2cR}\right)\approx-\frac{P'(R)}{2c}.$$

If also $cR\gg|\kappa|$, then $P(R)+P'(R)/(2c)\approx0$. This is the Taylor expansion of $P(R+\delta)=0$ with

$$\delta=\frac1{2c}=0.00365\ \text{bohr}.$$

To this order the cavity acts as a hard wall moved outward by half a reduced Compton wavelength. As $c\to\infty$, $P(R)\to0$; $Q(R)$ vanishes with it because the two are equal. Both values become small without two conditions having been imposed.

In an empty cavity of $R=10$ bohr with $\kappa=-1$, the nonrelativistic function is $\sin kr$. The original hard wall gives $\pi^2/(2R^2)=0.04934802$ hartree and the displaced wall 0.04931203. The Dirac value is 0.04931195, so the displacement accounts for nearly all of the difference.

For the unconfined ion, try $P=r^\gamma e^{-Zr}$ and $Q=\rho_0P$ in (1) with $\kappa=-1$. The $1/r$ and constant terms of the second equation give $\rho_0=c(1-\gamma)/Z$ and $W+c^2=cZ/\rho_0$. Since $Z^2=c^2(1-\gamma^2)$, $W=c^2\gamma$; the first equation is then also satisfied. Thus $\varepsilon=c^2(\gamma-1)=-1139.045$ hartree and $\rho_0=0.177$ at every radius. The wall demands a ratio of 1, and the ratio rises with energy, so the cavity level lies higher.

That shift is 8.034 hartree at $R=0.10$ bohr, 0.166 at 0.15 and 0.0027 at 0.20. For this tightly bound state, enlarging the cavity soon makes the wall unimportant. Levels whose functions reach the wall remain properties of the cavity, and their individual energies should not be read as levels of the free ion.

## Values computed for the example and the checks

```
speed of light c = 137.035999 a.u.; c^2 = 18778.865 hartree
Z = 47, kappa = -1, R = 0.1 bohr, gamma = 0.939344
P=Q level 1: series -1131.010420, basis -1131.010420 hartree
P=Q level 2: series 270.129328, basis 270.129328 hartree
P=Q level 3: series 2115.243126, basis 2115.243126 hartree
lowest level: P(R)^2 = 1.781551e-02 bohr^-1
lowest level: density P^2+Q^2 at R = 3.563101e-02 bohr^-1
d(Q/P)/dE at R = 0.409613 hartree^-1
lowest two levels, P(R)=0 only: -1128.3331, 340.2537 hartree
lowest two levels, Q(R)=0 only: -1157.9707, -404.2621 hartree
unconfined 1s energy = -1139.044765 hartree
1s shift in P=Q cavity, R=0.10 bohr: 8.034346 hartree
1s shift in P=Q cavity, R=0.15 bohr: 0.165823 hartree
1s shift in P=Q cavity, R=0.20 bohr: 0.002681 hartree
W - V(R) + c*kappa/R = 16747.4947 hartree
scalar U=10 c^2: Q/P=0.9219273, first-order 0.9189248
  level shift -0.2052095, first-order -0.1979341 hartree
  outside norm / [c P(R)^2/M] = 0.928533
scalar U=100 c^2: Q/P=0.9912085, first-order 0.9911700
  level shift -0.0216367, first-order -0.0215572 hartree
  outside norm / [c P(R)^2/M] = 0.991292
scalar U=1000 c^2: Q/P=0.9991095, first-order 0.9991091
  level shift -0.0021759, first-order -0.0021751 hartree
  outside norm / [c P(R)^2/M] = 0.999110
vector wall 10 c^2, 0.01 bohr: least amplitude ratio 0.97139
vector wall 100 c^2, 0.01 bohr: least amplitude ratio 0.99416
scalar wall 10 c^2, 0.01 bohr: least amplitude ratio 2.998e-07
predicted both-zero residual floor d = 171.690243 hartree
12 functions each: residual P=Q 4.91e-04, both zero 171.690243 hartree
24 functions each: residual P=Q 2.06e-11, both zero 171.690243 hartree
36 functions each: residual P=Q 2.08e-11, both zero 171.690243 hartree
both zero, 16 each: energy -1130.9600, residual 1691.21, floor 171.69 hartree
both zero, 16 each: energy 268.2796, residual 9043.83, floor 791.17 hartree
both zero, 32 each: energy -1129.9589, residual 3087.85, floor 171.62 hartree
both zero, 32 each: energy 297.2468, residual 16003.12, floor 783.01 hartree
empty cavity, P=-Q: gap level W = -1424.4640 hartree
displacement 1/(2c) = 0.0036487 bohr
empty R=10 bohr, kappa=-1: Dirac 0.049311953 hartree
  hard wall 0.049348022, displaced wall 0.049312031 hartree
empty R=10 bohr, kappa=-2: Dirac 0.100879689 hartree
  hard wall 0.100953643, displaced wall 0.100880014 hartree
```
